# Spinodal growth rates and the fastest wavelength in the Cahn–Hilliard equation

## What symmetry and dimensions allow

A binary solid has composition \(c\), the dimensionless fraction of one component. Its uniform state \(c_0\) is disturbed by a weak wave of wavenumber \(q\), whose amplitude changes as \(e^{Rt}\). What can \(R(q)\) look like?

Matter is conserved, so a uniform shift of composition cannot grow or decay: \(R(0)=0\). In an isotropic medium \(q\) and \(-q\) are equivalent, so only even powers appear. If the forces are short-ranged, \(R\) can be expanded in \(q^2\), and it starts as \(-\alpha q^2-\beta q^4\).

Three material quantities are available: the curvature \(f''(c_0)\) of the free energy per volume (energy/length³), a coefficient \(\kappa\) for the energy cost of gradients (energy/length), and a mobility \(M\) (length⁵/(energy·time)). If the flux is proportional to \(M\), dimensions leave

\[
R=-Mf''q^2\,\Phi\!\left(\frac{\kappa q^2}{f''}\right).
\]

The energy of a weak wave is linear in \(f''\) and \(\kappa\), and so is the force that drives it. Hence \(\Phi(y)\) is linear in its argument \(y=\kappa q^2/f''\). Defining \(M\) so that the flux is \(-M\nabla f'(c)\) when \(\kappa=0\) makes the constant term 1, so \(\Phi(y)=1+by\) with a pure number \(b\). The natural length is \(\sqrt{\kappa/|f''|}\) and the natural rate is \(Mf''^2/\kappa\). The value of \(b\) and the numerical factors need the equation of motion.

## Simple case: no gradient energy

Let \(F=\int f(c)\,dV\). The potential that drives exchange of the two components is \(\mu=f'(c)\). With flux \(\mathbf J=-M\nabla\mu\), conservation gives

\[
\frac{\partial c}{\partial t}=-\nabla\!\cdot\mathbf J=\nabla\!\cdot\big(M f''\nabla c\big).
\]

This is diffusion with coefficient \(Mf''\), and a weak wave has \(R=-Mf''q^2\).

*Limit: ideal mixture.* With \(n\) exchangeable sites per volume, the mixing entropy alone gives \(f''=nkT/[c(1-c)]\). If both components have the same tracer diffusivity \(D\), the coefficient \(Mf''\) must equal \(D\), so

\[
M=\frac{D\,c(1-c)}{nkT}.
\]

The example below keeps this mobility when the mixture is not ideal, which is a model assumption.

*Limit: \(f''<0\).* The diffusion coefficient is negative and \(R=M|f''|q^2\) rises without bound as the wavelength shrinks. There is an instability but no selected wavelength. The missing ingredient is a cost for rapid variation.

## Adding the gradient energy

Take now

\[
F=\int\left[f(c)+\kappa|\nabla c|^2\right]dV,\qquad \kappa>0\ \text{constant}.
\]

The convention matters: some definitions carry \(\tfrac12\kappa\), which would change every factor of 2 below. Replace \(c\) by \(c+\epsilon\varphi\) and keep the first order in \(\epsilon\). Since \(|\nabla c+\epsilon\nabla\varphi|^2=|\nabla c|^2+2\epsilon\nabla c\cdot\nabla\varphi+\dots\),

\[
\frac{dF}{d\epsilon}=\int\left[f'\varphi+2\kappa\nabla c\cdot\nabla\varphi\right]dV
=\int\left[f'-2\kappa\nabla^2c\right]\varphi\,dV+\oint2\kappa\,\varphi\,\nabla c\cdot d\mathbf A .
\]

The second form follows from \(\nabla c\cdot\nabla\varphi=\nabla\cdot(\varphi\nabla c)-\varphi\nabla^2c\). The surface term vanishes for periodic boundaries or zero normal gradient. Therefore

\[
\mu=f'(c)-2\kappa\nabla^2c,\qquad
\frac{\partial c}{\partial t}=\nabla\!\cdot\left[M(c)\nabla\mu\right],
\]

which is the Cahn–Hilliard equation.

## Linearising

Put \(c=c_0+u\) with small \(u\). Then \(f'(c_0+u)=f'(c_0)+f''(c_0)u+O(u^2)\). The constant has no gradient, so

\[
\nabla\mu=f''\nabla u-2\kappa\nabla\nabla^2u+O(u^2).
\]

This is already of first order. The variation of \(M\) with composition multiplies it by another \(u\) and drops out, leaving \(M=M(c_0)\):

\[
\frac{\partial u}{\partial t}=M\left[f''\nabla^2u-2\kappa\nabla^4u\right].
\]

For \(u=Ae^{Rt}\cos qx\), \(\nabla^2\) gives \(-q^2\) and \(\nabla^4\) gives \(+q^4\). Hence

\[
\boxed{R(q)=-M q^2\left[f''+2\kappa q^2\right]}
\]

and the number \(b\) is 2. Setting \(\kappa=0\) restores the diffusion result. At \(f''=0\), every wave with \(q>0\) decays at the rate \(2M\kappa q^4\).

The energy explains the sign. For \(u=A\cos qx\) the linear term of \(f\) averages to zero, while \(\langle u^2\rangle=A^2/2\) and \(\langle|\nabla u|^2\rangle=q^2A^2/2\). The mean change in energy density is

\[
\Delta\varepsilon=\frac{f''}{2}\frac{A^2}{2}+\kappa\frac{q^2A^2}{2}
=\frac{A^2}{4}\left(f''+2\kappa q^2\right).
\]

The bracket in \(R\) is thus the stiffness of the wave. A wave grows if its presence lowers the free energy.

The dissipation gives the rate by a second route. The potential has amplitude \((f''+2\kappa q^2)A\), and the energy density falls at the rate \(M\langle|\nabla\mu|^2\rangle=\tfrac12Mq^2(f''+2\kappa q^2)^2A^2\). Equating this to \(-d\Delta\varepsilon/dt=-\tfrac12(f''+2\kappa q^2)A\dot A\) gives \(\dot A=-Mq^2(f''+2\kappa q^2)A\), as before. The factor \(q^2\) comes from transport: long waves need matter to move far under a weak gradient.

## The fastest wave

If \(f''\ge0\), no wave grows. Inside the spinodal, where \(f''<0\), growth requires \(2\kappa q^2<|f''|\), that is

\[
q<q_c,\qquad q_c^2=\frac{|f''|}{2\kappa}.
\]

Write \(s=q^2\), so that \(R=M(|f''|s-2\kappa s^2)\). This is a downward parabola in \(s\). Its derivative \(M(|f''|-4\kappa s)\) vanishes at

\[
q_m^2=\frac{|f''|}{4\kappa}=\frac{q_c^2}{2},\qquad
\lambda_m=\frac{2\pi}{q_m}=4\pi\sqrt{\frac{\kappa}{|f''|}} .
\]

The rate there is

\[
R_{\max}=M\left(\frac{f''^2}{4\kappa}-\frac{2\kappa f''^2}{16\kappa^2}\right)=\frac{Mf''^2}{8\kappa}.
\]

Long waves are slow because of transport, short ones because of gradient energy. The mobility sets the time but cancels from the wavelength.

With \(x=q/q_m\), the law becomes free of parameters:

\[
\frac{R}{R_{\max}}=2x^2-x^4=1-(x^2-1)^2 .
\]

The rate exceeds half its maximum for \(|x^2-1|<1/\sqrt2\), or \(0.54<x<1.31\). The selection is therefore broad. It sharpens with time, since the amplitude of a wave relative to the fastest one changes by \(\exp[-R_{\max}t(x^2-1)^2]\), as long as linear theory holds.

*Test on the nonlinear equation.* Twelve waves of amplitude \(10^{-6}\) and random phase were placed in a periodic box of length \(8\lambda_m\), with the material data given below. The full equation, including \(M(c)\), was integrated to \(t=2/R_{\max}\). The eighth wave, with \(q=q_m\), grew fastest. At \(x=0.5\) the rate was \(0.4375R_{\max}\), and at \(x=1.5\), beyond the cutoff \(x=\sqrt2\), it was \(-0.5625R_{\max}\). The largest deviation from the formula was \(1.8\times10^{-5}\) of \(R_{\max}\).

*Limit: approach to the spinodal.* As \(f''\to0^-\), \(\lambda_m\) grows as \(|f''|^{-1/2}\) and \(R_{\max}\) vanishes as \(f''^2\). The selected wavelength is finite inside the spinodal but has no upper bound as its edge is approached.

## A finite thickness

Let a film have faces at \(z=0\) and \(z=L\), with no flux through them and zero normal gradient. The waves across it are \(\cos(j\pi z/L)\), \(j=1,2,\dots\) The longest has \(q=\pi/L\) and grows if \(\pi/L<q_c\). The critical thickness is

\[
L_c=\frac{\pi}{q_c},
\]

half the cutoff wavelength. A finite-difference calculation with these boundary conditions found no growing mode at \(0.95L_c\) and a growing one at \(1.05L_c\).

A film thinner than \(L_c\) is still unstable to waves along its plane if it is wide enough. Faces that attract one component violate the zero-gradient condition, and the uniform state is then no longer the right starting point.

## A model for \(f\) and \(\kappa\)

For numbers, use a regular solution on a simple cubic lattice with spacing \(a=n^{-1/3}\) and six neighbours per site. In the mean-field approximation, neighbouring sites \(i,j\) are occupied independently. If an unlike pair costs \(w\), their bond costs

\[
w[c_i(1-c_j)+c_j(1-c_i)]
=w[c_i(1-c_i)+c_j(1-c_j)+(c_i-c_j)^2].
\]

Both sides equal \(w(c_i+c_j-2c_ic_j)\). Summed over the six bonds of a site, the local terms give \(6wc(1-c)\equiv\Omega c(1-c)\), so \(w=\Omega/6\). There are three bonds per site, one along each axis, and for slow variation their squared differences add to \(a^2|\nabla c|^2\). Multiplying by \(n\) sites per volume,

\[
\kappa=\frac{n\Omega a^2}{6},
\]

\[
f=n\{\Omega c(1-c)+kT[c\ln c+(1-c)\ln(1-c)]\}.
\]

Two derivatives give

\[
f''=n\left[\frac{kT}{c(1-c)}-2\Omega\right].
\]

The spinodal is where \(c(1-c)=kT/2\Omega\), or \(c=\tfrac12\big(1\pm\sqrt{1-2kT/\Omega}\big)\). The two roots merge at \(c=\tfrac12\) and \(T_c=\Omega/2k\). At that composition \(f''=4nk(T-T_c)\), so \(\lambda_m\) diverges as \((T_c-T)^{-1/2}\).

## Example: a hafnium silicate film

Consider an amorphous SiO₂-based film alloyed with HfO₂, with \(c=0.40\) the Hf share of the cations, annealed at 1273 K. Hf and Si have the same formal charge, so exchanging them requires no compensating charge. The rough inputs are \(n=25\) nm⁻³, \(\Omega=0.45\) eV and \(D=10^{-16}\) cm²/s \(=0.01\) nm²/s. With \(kT=0.1097\) eV,

\[
f''=25\left(\frac{0.1097}{0.24}-0.90\right)=-11.07\ \text{eV/nm}^3,
\]

\[
\kappa=\frac{25(0.45)(0.342)^2}{6}=0.219\ \text{eV/nm}.
\]

The model spinodal runs from \(c=0.142\) to \(0.858\), so the film lies well inside it. Then

\[
\lambda_m=4\pi\sqrt{\frac{0.219}{11.07}}\approx1.77\ \text{nm}.
\]

The mobility is \(M=0.01(0.24)/(25\times0.1097)=8.75\times10^{-4}\) nm⁵/(eV s), and

\[
R_{\max}=\frac{8.75\times10^{-4}(11.07)^2}{8(0.219)}\approx0.061\ \text{s}^{-1},
\]

a growth time \(1/R_{\max}\) of about 16 s. The continuum formula gives a critical thickness \(L_c=0.625\) nm. This is less than two cation spacings, so it is only a rough figure. A film of 3 nm has \(3/0.625=4.8\), so the continuum theory gives four growing modes across it. The shortest of them approach the atomic scale, where this count is not exact.

With temperature, \(D\), \(\Omega\) and \(n\) held fixed, composition has this effect:

| \(c\) | \(\lambda_m\) (nm) | \(1/R_{\max}\) (s) |
|---|---:|---:|
| 0.50 | 1.73 | 14.5 |
| 0.30 | 1.92 | 26 |
| 0.20 | 2.54 | 105 |
| 0.15 | 5.9 | 3850 |

The time rises much faster than the wavelength because it varies as \(1/(Mf''^2)\), against \(|f''|^{-1/2}\).

## Where the example strains the theory

**Elastic misfit.** Suppose the material would expand or shrink by a linear strain \(\eta u\) if free. In a coherent plane wave the two directions along the layers cannot follow, so each carries elastic strain \(-\eta u\). The normal direction is free of stress. For an isotropic solid with Young's modulus \(E\) and Poisson ratio \(\nu\), Hooke's law \(-\eta u=(1-\nu)\sigma/E\) gives the in-plane stress. The energy density is half of stress times strain, summed over two directions:

\[
2\times\tfrac12\,\sigma(-\eta u)=\frac{E}{1-\nu}\eta^2u^2 .
\]

Comparison with \(\tfrac12f''u^2\) shows that \(f''\) is replaced by \(f''+2\eta^2E/(1-\nu)\). For the rough values \(|\eta|=0.05\), \(E=100\) GPa and \(\nu=0.25\), the added term is 4.16 eV/nm³. The effective curvature becomes \(-6.91\) eV/nm³, the wavelength 2.24 nm and the growth time 42 s. The same term narrows the unstable range to \(0.183<c<0.817\): the composition 0.15 of the table becomes stable, and at 0.20 the curvature falls from \(-5.36\) to \(-1.20\) eV/nm³. Viscous flow in the glass could relax this stress. The two limits are therefore 1.77 nm with full relaxation and 2.24 nm with none; where a film lies between them depends on the time for viscous relaxation and, for waves along its plane, on elastic relaxation at free faces. Neither is modelled here.

**Atomic spacing.** The wavelength is only about five cation spacings. For a wave along a cube axis, the mean squared difference between neighbouring planes is \(A^2(1-\cos qa)\), where the continuum has \(A^2q^2a^2/2\). Thus \(q^2\) in the gradient energy becomes

\[
s(q)=\frac{2(1-\cos qa)}{a^2}=\frac{4}{a^2}\sin^2\frac{qa}{2}.
\]

If transport also proceeds by exchange between neighbouring planes, the same \(s\) replaces the transport factor \(q^2\). The maximum stays at \(s=q_m^2\), so \(R_{\max}\) is unchanged, but now \(q=(2/a)\arcsin(aq_m/2)\). The wavelength falls to 1.65 nm, 7% below the continuum value.

**Thermal fluctuations.** Let \(S(q)=\langle|u_q|^2\rangle/V\), where \(u_q\) is the Fourier integral of \(u\) over the volume \(V\). Growth alone gives \(\dot S=2RS\). In a stable state, equipartition requires \(S=kT/(f''+2\kappa q^2)\), which fixes the noise source:

\[
\dot S=2RS+2MkTq^2,
\]

\[
S(q,t)=S_0e^{2Rt}+MkTq^2\,\frac{e^{2Rt}-1}{R}.
\]

The same source is assumed inside the spinodal. A random arrangement of cations has \(S_0=c_0(1-c_0)/n\), independent of \(q\). The first term then peaks at \(q_m\). The second equals \(kT(e^{2Rt}-1)/(|f''|-2\kappa q^2)\); at \(q_m\) its numerator is stationary while its denominator falls with \(q\), so the peak of \(S\) moves to shorter wavelengths. The shift is largest at the start. For small \(t\), \(S-S_0\approx2t(RS_0+MkTq^2)\), which peaks at \(q^2=q_m^2[1+kT/(|f''|S_0)]\approx2.03\,q_m^2\), a wavelength of 1.24 nm in the continuum formula. This is less than four cation spacings; with \(s(q)\) in place of \(q^2\) throughout, the early peak along a cube axis lies at 1.03 nm. In this model \(kT/S_0-f''=2n\Omega\), so the early peak is at \(q^2=n\Omega/2\kappa=3/a^2\) whatever the composition, even outside the spinodal: it marks the onset of short-range clustering, not a wave selected by the instability. Both figures are mean-field values. A literal exchange of neighbouring atoms leaves their shared bond unchanged, which moves the early peak to \(s=3.5/a^2\), or 0.89 nm along a cube axis. At \(t=1/R_{\max}\) the continuum formula puts the peak at 1.62 nm.

That late value is only formal, as the size of the fluctuations shows. Their variance in the growing band is

\[
\sigma^2=\frac1{2\pi^2}\int_0^{q_c}q^2S\,dq .
\]

It gives \(\sigma=0.143\) at the start and 0.561 at \(t=1/R_{\max}\). The second number is impossible: a composition confined between 0 and 1 with mean 0.40 has \(\langle c^2\rangle\le\langle c\rangle\), hence \(\sigma\le\sqrt{0.40\times0.60}=0.49\).

Averaging the expansion of \(f''(c_0+u)\) over small symmetric fluctuations shifts the curvature by about \(\tfrac12f''''\sigma^2\). With only the waves in the growing band counted, this leading term is 10% of \(|f''|\) initially, a figure that rises if shorter waves are included; the next even terms are also positive, about 3.5% and 2% for Gaussian fluctuations, but the series does not converge, because fluctuations of this size occasionally reach \(c=0\), where \(f''\) is singular. The 10% is therefore a lower estimate. After one growth time the same formula gives more than 100%, which is no real shift but a sign that the expansion has failed. The growth rate suffers more than the curvature. At \(q_m\) it is proportional to \(|f''|-2\kappa q_m^2=|f''|/2\), so a 10% loss of \(|f''|\) lowers it by about 20%, even before the variation of \(M\) is counted. Linear theory is thus only a rough description of the start, and it fails before 16 s have passed. That time is the scale of the deterministic growth rate, not a period of clean exponential growth: at \(q_m\) the noise source at first adds about twice as much to \(S\) as growth does. Saturation and the later coarsening, which changes the wavelength, need the nonlinear equation.

**Temperature of use.** With an assumed activation energy of 4 eV for \(D\), the growth time at 400 K is about \(6\times10^{34}\) s. In this model the driving force is larger when cold, but diffusion is frozen.

## Beside real films

Hafnium silicate gate dielectrics are typically a few nanometres thick and may see anneals near 1000 °C lasting seconds to about a minute. Separation into Hf-rich and Si-rich regions on a nanometre scale is a known concern for them. The model falls in that range, but this is no precise prediction. The value of \(D\) was chosen, and the growth time scales as \(1/D\). The interaction energy is uncertain, and \(\kappa\) comes from a cubic lattice although the film is amorphous. The mean-field \(f\) also neglects short-range order: with \(w/kT\approx0.68\), a pair (quasi-chemical) treatment of the same lattice gives about half the curvature at \(c=0.40\). Doubling \(\kappa\) at fixed \(f''\) would lengthen \(\lambda_m\) by 41% and double the growth time. Of the three corrections worked out above, unrelaxed misfit stress lengthens the wavelength by 27%, while atomic spacing and thermal noise shorten it. In the continuum formula the noise shift is of similar size to the misfit shift at the start and shrinks with time. Crystallisation and segregation to the faces are left out and can change the structure altogether.

For design, a composition outside the spinodal at the anneal temperature removes the exponential growth of weak waves during the anneal. Thermal fluctuations still rise from the random level \(S_0\) towards the bounded equipartition value, which near the spinodal is several times larger at long wavelengths. The limits 0.142 and 0.858 are symmetric about \(c=\tfrac12\) by construction of the model and should not be read as those of the real silicate. The spinodal widens on cooling, so the film must also cool fast enough for diffusion to freeze before such waves can grow. Neither condition excludes separation by nucleation, which requires a finite disturbance and lies outside linear theory. The numerical output gives the remaining intermediate values.

## Calculated quantities

```
INPUTS (rough model values)
anneal temperature            1273 K
thermal energy kT             0.1097 eV
cation density n              25.0 nm^-3
regular-solution energy       0.45 eV
Hf share of cations c0        0.40
tracer diffusivity            1.0e-16 cm^2/s
film thickness                3.0 nm
LINEAR THEORY
cation spacing a              0.3420 nm
critical temperature          2611 K
spinodal limits in c          0.142 0.858
f'' at c0                     -11.073 eV/nm^3
kappa                         0.2193 eV/nm
mobility M                    8.751e-04 nm^5/(eV s)
cutoff wavenumber q_c         5.025 nm^-1
fastest wavenumber q_m        3.553 nm^-1
cutoff wavelength             1.250 nm
fastest wavelength            1.768 nm
largest growth rate           0.0612 s^-1
growth time 1/R_max           16.35 s
c=0.15: wavelength, time      5.91 nm, 3846.7 s
c=0.20: wavelength, time      2.54 nm, 104.7 s
c=0.30: wavelength, time      1.92 nm, 25.7 s
c=0.50: wavelength, time      1.73 nm, 14.5 s
critical film thickness       0.625 nm
unstable modes across film    4
NONLINEAR RUN, rates divided by R_max: measured, formula
q/q_m=0.500                   0.4375 0.4375
q/q_m=1.000                   1.0000 1.0000
q/q_m=1.375                   0.2068 0.2068
q/q_m=1.500                   -0.5625 -0.5625
largest error / R_max         1.8e-05
NEGLECTED EFFECTS
misfit per unit c             0.05
Young modulus, Poisson ratio  100 GPa, 0.25
strain term added to f''      4.161 eV/nm^3
coherent wavelength           2.238 nm
coherent growth time          42.0 s
fastest wavelength, lattice   1.645 nm
S(q) peak at 1/R_max, noise   1.622 nm
rms c in band, t=0            0.143
rms c in band, t=1/R_max      0.561
f'' shift/|f''|, t=0          0.103
f'' shift/|f''|, t=1/R_max    1.581
use temperature, activation   400 K, 4.0 eV
growth time at use            6.4e+34 s
```
